# Why a Biased Resonant Level Has No Single Local Temperature: a program that tests the result

```python
"""
Result under test: a resonant level between two biased electrodes has the
occupation function f = wL*fL + wR*fR, which is not a Fermi function, so that
a floating electronic probe, a noise thermometer and a vibrational thermometer
read different temperatures, although all agree at zero bias.

Symbols (hbar = 1, energies in meV, times in 1/meV):
  level       energy of the resonant level
  gL, gR      widths due to the left and right electrode, wL = gL/(gL+gR)
  bias        eV, with chemical potentials +bias/2 (left) and -bias/2 (right)
  kT          thermal energy of both electrodes
  A           spectral function, integral of A over energy = 2 pi
  half_band   half width of a flat electrode band (infinite = wide band)
  omega       vibrational quantum, lam = electron-vibration coupling
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e * 1e3                 # meV per kelvin
STEP = 0.5
GRID = np.arange(-3000.0, 3000.0, STEP) + STEP / 2


class Junction:
    def __init__(self, level, gL, gR, bias, kT, half_band=np.inf, g_probe=0.0):
        self.level, self.gL, self.gR = level, gL, gR
        self.bias, self.kT, self.half_band = bias, kT, half_band
        self.g_total = gL + gR + g_probe
        self.wL, self.wR = gL / (gL + gR), gR / (gL + gR)

    def lead(self, w, side):
        return expit((side * self.bias / 2 - w) / self.kT)

    def electrons(self, w):
        return self.wL * self.lead(w, 1) + self.wR * self.lead(w, -1)

    def holes(self, w):
        return (self.wL * expit((w - self.bias / 2) / self.kT)
                + self.wR * expit((w + self.bias / 2) / self.kT))

    def green_squared(self, w):
        shift, inside = 0.0, 1.0
        if np.isfinite(self.half_band):
            b = self.half_band
            shift = self.g_total / (2 * np.pi) * np.log(np.abs((w + b) / (w - b)))
            inside = (np.abs(w) < b) * 1.0
        return inside / ((w - self.level - shift) ** 2 + self.g_total ** 2 / 4)

    def spectral(self, w):
        return self.g_total * self.green_squared(w)

    def transmission(self, w):
        return self.gL * self.gR * self.green_squared(w)

    def current_integral(self):
        diff = self.lead(GRID, 1) - self.lead(GRID, -1)
        return np.sum(self.transmission(GRID) * diff) * STEP

    def conductance(self):
        """dI/dV in units of e^2/h per spin, level held fixed."""
        fl, fr = self.lead(GRID, 1), self.lead(GRID, -1)
        slope = (fl * (1 - fl) + fr * (1 - fr)) / (2 * self.kT)
        return np.sum(self.transmission(GRID) * slope) * STEP

    def noise_integral(self):
        fl, fr = self.lead(GRID, 1), self.lead(GRID, -1)
        t = self.transmission(GRID)
        total = t * (fl * (1 - fl) + fr * (1 - fr)) + t * (1 - t) * (fl - fr) ** 2
        return np.sum(total) * STEP

    def charge_noise(self, nu):
        """Spectrum of level-charge fluctuations; electrons gain energy nu."""
        up = GRID + nu
        return np.sum(self.spectral(GRID) * self.electrons(GRID)
                      * self.spectral(up) * self.holes(up)) * STEP / (2 * np.pi)


def probe_reading(j, w=GRID, weight=None):
    """(kT, mu) of a probe that draws neither charge nor energy."""
    weight = j.spectral(w) if weight is None else weight
    target = j.electrons(w)

    def mu_at(kt):
        edge = 40 * kt + 4000
        return brentq(lambda m: weight @ (expit((m - w) / kt) - target), -edge, edge)

    def energy_excess(kt):
        return (weight * w) @ (expit((mu_at(kt) - w) / kt) - target)

    kt = brentq(energy_excess, 0.5 * j.kT, 600 * j.kT)
    return kt, mu_at(kt)


def noise_reading(j):
    return j.noise_integral() / (2 * j.conductance())


def vibration_reading(j, omega):
    return omega / np.log(j.charge_noise(omega) / j.charge_noise(-omega))


def ee_broadening(j, coulomb, w0):
    """Second-order electron-electron broadening of the level at energy w0."""
    dnu, total = 5.0, 0.0
    for nu in np.arange(-600.0, 600.1, dnu):
        out = j.spectral(w0 - nu) * j.holes(w0 - nu)
        into = j.spectral(w0 + nu) * j.electrons(w0 + nu)
        total += (out + into) * j.charge_noise(nu)
    return coulomb ** 2 * total * dnu / (2 * np.pi)


def discrete_electrodes(level, widths, half_band, number):
    """Diagonalize a level coupled to electrodes made of discrete states."""
    d = 2 * half_band / number
    eps = -half_band + d * (np.arange(number) + 0.5)
    h = np.diag(np.concatenate([[level]] + [eps] * len(widths)))
    for i, g in enumerate(widths):
        part = slice(1 + i * number, 1 + (i + 1) * number)
        h[0, part] = h[part, 0] = np.sqrt(g * d / (2 * np.pi))
    energies, vectors = np.linalg.eigh(h)
    return eps, energies, vectors


def propagator(energies, vectors, t):
    return (vectors * np.exp(-1j * energies * t)) @ vectors.T


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------------- example parameters ----------------
T_LEAD = 100.0
kT = KB * T_LEAD
level, gL, gR, bias = 20.0, 60.0, 40.0, 100.0
mode_low, mode_high = 20.0, 80.0
ex = Junction(level, gL, gR, bias, kT)
w_prod = ex.wL * ex.wR

# ---------------- test: shape of the distribution ----------------
far = 250.0
line = [np.log(ex.holes(x) / ex.electrons(x)) - x / kT for x in (-far, far)]
offset = np.log(1 + 4 * w_prod * np.sinh(bias / (2 * kT)) ** 2)
assert close(line[0] - line[1], offset, 1e-5)

# ---------------- test: discrete electrodes evolved in time ----------------
BAND, NUM = 600.0, 300
fb = Junction(level, gL, gR, bias, kT, half_band=BAND)
eps, en, vec = discrete_electrodes(level, [gL, gR], BAND, NUM)
occ = np.concatenate([[0.0], fb.lead(eps, 1), fb.lead(eps, -1)])
t0, dtau = 0.45, 5e-4
tau = np.arange(0, 701) * dtau
amp = (vec[0] * np.exp(-1j * np.outer(t0 + tau, en))) @ vec.T
lesser = (amp.conj() * amp[0]) @ occ
greater = (amp * amp[0].conj()) @ (1 - occ)
for k in (0, 10, 40, 100):
    formula = np.sum(fb.spectral(GRID) * fb.electrons(GRID)
                     * np.exp(1j * GRID * tau[k])) * STEP / (2 * np.pi)
    assert abs(lesser[k] - formula) < 2e-3
trap = np.full(len(tau), dtau)
trap[[0, -1]] = dtau / 2
for nu in (mode_low, -mode_low, mode_high, -mode_high):
    timed = 2 * np.real(np.sum(trap * np.exp(1j * nu * tau) * lesser * greater))
    assert close(timed, fb.charge_noise(nu), 1e-2)

left = slice(1, 1 + NUM)
count, variance, times = [], [], (0.5, 0.9)
for t in times:
    u = propagator(en, vec, t)
    count.append(np.sum((np.abs(u[left]) ** 2) @ occ))
    moved = u[left].conj().T @ u[left]
    moved[np.arange(1, 1 + NUM), np.arange(1, 1 + NUM)] -= 1
    variance.append(occ @ (np.abs(moved) ** 2) @ (1 - occ))
span = times[1] - times[0]
sim_current = (count[0] - count[1]) / span
sim_noise = (variance[1] - variance[0]) / span
assert close(sim_current, fb.current_integral() / (2 * np.pi), 1e-2)
assert close(sim_noise, fb.noise_integral() / (2 * np.pi), 1e-2)

# ---------------- test: a real third electrode as floating probe ----------------
g_probe, NUM3 = 2.0, 240
three = Junction(level, gL, gR, bias, kT, half_band=BAND, g_probe=g_probe)
kt3, mu3 = probe_reading(three)
eps, en, vec = discrete_electrodes(level, [gL, gR, g_probe], BAND, NUM3)
probe = slice(1 + 2 * NUM3, 1 + 3 * NUM3)
weights = [np.abs(propagator(en, vec, t)[probe]) ** 2 for t in (0.45, 0.75)]


def probe_currents(kt, mu):
    n0 = np.concatenate([[0.0], three.lead(eps, 1), three.lead(eps, -1),
                         expit((mu - eps) / kt)])
    gain = (weights[1] - weights[0]) @ n0 / 0.3
    return np.sum(gain), np.sum(eps * gain)


i_float, j_float = probe_currents(kt3, mu3)
i_cold, j_cold = probe_currents(kT, 0.0)
assert abs(i_float) < 0.03 * abs(i_cold)
assert abs(j_float) < 0.03 * abs(j_cold)

# ---------------- test: oscillator and electrons in Fock space ----------------
# Exact evolution at tiny coupling against the charge correlator from
# one-particle functions, for emission (0 -> 1) and absorption (1 -> 0).
h1 = np.diag([0.3, -1.0, 0.2, 1.1])
h1[0, 1:] = h1[1:, 0] = 0.5
fill = np.array([0.3, 0.8, 0.55, 0.1])
lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ops, rho = [], np.eye(1)
for i in range(4):
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, sign if k < i else (lower if k == i else one))
    ops.append(op)
    rho = np.kron(rho, np.diag([1 - fill[i], fill[i]]))
h_el = sum(h1[i, k] * ops[i].T @ ops[k] for i in range(4) for k in range(4))
b = np.diag(np.sqrt([1.0, 2.0]), 1)
om, lam_small, t_end = 0.9, 1e-3, 4.0
h_all = (np.kron(h_el, np.eye(3)) + om * np.kron(np.eye(16), b.T @ b)
         + lam_small * np.kron(ops[0].T @ ops[0], b + b.T))
e_all, v_all = np.linalg.eigh(h_all)
u_all = propagator(e_all, v_all, t_end)
ts = np.linspace(0, t_end, 801)
e1, v1 = np.linalg.eigh(h1)
a1 = (v1[0] * np.exp(-1j * np.outer(ts, e1))) @ v1.T
less1 = (a1.conj() * fill) @ a1.T
great1 = (a1 * (1 - fill)) @ a1.conj().T
dens = np.real(np.diag(less1))
corr = less1 * great1 + np.outer(dens, dens)
wt = np.full(len(ts), ts[1])
wt[[0, -1]] /= 2
for start, end, s in ((0, 1, 1), (1, 0, -1)):
    r0 = np.kron(rho, np.diag(np.eye(3)[start]))
    r_t = u_all @ r0 @ u_all.conj().T
    exact = np.real(np.sum(np.diag(r_t)[end::3]))
    ph = wt * np.exp(1j * s * om * ts)
    second_order = lam_small ** 2 * np.real(ph.conj() @ corr @ ph)
    assert close(exact, second_order, 1e-3)

# ---------------- test: steady state of the vibrational ladder ----------------
size = 200
ratio = ex.charge_noise(-mode_low) / ex.charge_noise(mode_low)
rates = np.zeros((size, size))
for n in range(size - 1):
    rates[n + 1, n] += ratio * (n + 1)
    rates[n, n] -= ratio * (n + 1)
    rates[n, n + 1] += n + 1
    rates[n + 1, n + 1] -= n + 1
rates[-1] = 1.0
ladder = np.linalg.solve(rates, np.eye(size)[-1])
kt_vib = vibration_reading(ex, mode_low)
n_vib = 1 / np.expm1(mode_low / kt_vib)
assert close(ladder @ np.arange(size), n_vib, 1e-6)

# ---------------- test: dI/dV and equilibrium agreement ----------------
dv = 0.01
i_up = Junction(level, gL, gR, bias + dv, kT).current_integral()
i_dn = Junction(level, gL, gR, bias - dv, kT).current_integral()
assert close((i_up - i_dn) / (2 * dv), ex.conductance(), 1e-5)
eq = Junction(level, gL, gR, 0.0, kT)
for value in (probe_reading(eq)[0], noise_reading(eq),
              vibration_reading(eq, mode_low), vibration_reading(eq, mode_high)):
    assert close(value, kT, 1e-6)

# ---------------- test: narrow energy filters read the local slope -------------
filtered = {}
for centre in (0.0, 100.0):
    x = centre + np.arange(-2.0, 2.001, 0.01)
    gauss = np.exp(-(x - centre) ** 2 / (2 * 0.3 ** 2)) * ex.spectral(x)
    kt_f = probe_reading(ex, x, gauss)[0]
    d = 0.01
    slope = (ex.electrons(centre - d) - ex.electrons(centre + d)) / (2 * d)
    local = ex.electrons(centre) * ex.holes(centre) / slope
    assert close(kt_f, local, 1e-2) and local >= kT
    filtered[centre] = local


# ---------------- test: closed forms for a broad level ----------------
def bose_weight(x):
    return x / np.expm1(x / kT)


def broad_probe(v, w):
    return np.sqrt(kT ** 2 + 3 / np.pi ** 2 * w * v ** 2)


def broad_noise(v, t):
    return t * kT + (1 - t) * v / 2 / np.tanh(v / (2 * kT))


def broad_vibration(v, w, omega):
    n = ((1 - 2 * w) * bose_weight(omega)
         + w * (bose_weight(omega - v) + bose_weight(omega + v))) / omega
    return omega / np.log1p(1 / n)


wide = (7500.0, 12000.0, 8000.0)
t_wide = float(Junction(*wide, 0.0, kT).transmission(0.0))
bj = Junction(*wide, 60.0, kT)
assert close(probe_reading(bj)[0], broad_probe(60.0, 0.24), 2e-3)
assert close(noise_reading(bj), broad_noise(60.0, t_wide), 2e-3)
assert close(vibration_reading(bj, 20.0), broad_vibration(60.0, 0.24, 20.0), 2e-3)
open_level = Junction(0.0, 10000.0, 10000.0, 60.0, kT)
assert close(noise_reading(open_level), kT, 2e-3)
assert probe_reading(open_level)[0] > 1.5 * kT

small = 0.2 * kT
sj = Junction(*wide, small, kT)
rise = [(r / kT - 1) * (kT / small) ** 2 for r in
        (probe_reading(sj)[0], noise_reading(sj), vibration_reading(sj, 0.5))]
coefficients = (3 * 0.24 / (2 * np.pi ** 2), (1 - t_wide) / 12, 0.24 / 6)
for numeric, formula in zip(rise, coefficients):
    assert close(numeric, formula, 2e-2)

# ---------------- test: electron-electron broadening in a known limit ----------
flat = Junction(0.0, 10000.0, 10000.0, 0.0, kT)
a0 = float(flat.spectral(0.0))
assert close(ee_broadening(flat, 1.0, 0.0), a0 ** 3 * kT ** 2 / 8, 1e-2)

# ---------------- worked example ----------------
kt_p, mu_p = probe_reading(ex)
kt_n = noise_reading(ex)
chord = ex.current_integral() / bias
kt_chord = ex.noise_integral() / (2 * chord)
kt_high = vibration_reading(ex, mode_high)
main = sorted([kt_p, kt_n, kt_vib])
assert main[1] > 1.05 * main[0] and main[2] > 1.05 * main[1]

amp_unit = 2 * const.e ** 2 * 1e-3 / const.h       # both spins, per meV
current = amp_unit * ex.current_integral()
noise = 2 * const.e * amp_unit * ex.noise_integral()

print(f"Electrode temperature: {T_LEAD:.0f} K, kT = {kT:.3f} meV")
print(f"Level {level:.0f} meV, widths {gL:.0f} and {gR:.0f} meV, bias {bias:.0f} mV")
print(f"Weights wL, wR: {ex.wL:.2f}, {ex.wR:.2f}")
for x in (-100.0, -50.0, 0.0, 50.0, 100.0):
    print(f"f at {x:.0f} meV: {ex.electrons(x):.4f}")
print(f"Offset of the two asymptotes of ln[(1-f)/f]: {offset:.3f}")
print(f"Current, both spins: {current * 1e6:.3f} uA")
print(f"dI/dV and I/V: {ex.conductance():.4f}, {chord:.4f} (2e^2/h)")
print(f"One-sided noise, both spins: {noise:.3e} A^2/Hz")
print(f"Wide-band probe: {kt_p / KB:.1f} K = {kt_p:.2f} meV, mu = {mu_p:.2f} meV")
print(f"Narrow-filter probe at 0 meV: {filtered[0.0] / KB:.0f} K")
print(f"Narrow-filter probe at 100 meV: {filtered[100.0] / KB:.1f} K")
print(f"Noise reading with dI/dV: {kt_n / KB:.1f} K = {kt_n:.2f} meV")
print(f"Noise reading with I/V: {kt_chord / KB:.1f} K")
print(f"Vibration {mode_low:.0f} meV: {kt_vib / KB:.1f} K = {kt_vib:.2f} meV")
print(f"Mean quanta in that mode: {n_vib:.3f}")
print(f"Vibration {mode_high:.0f} meV: {kt_high / KB:.1f} K")
print("Bias (mV): probe, noise dI/dV, 20 meV mode, 80 meV mode (K)")
for v in (0.0, 10.0, 25.0, 50.0, 75.0, 100.0):
    j = Junction(level, gL, gR, v, kT)
    r = [probe_reading(j)[0], noise_reading(j),
         vibration_reading(j, mode_low), vibration_reading(j, mode_high)]
    print(f"  {v:.0f}: " + ", ".join(f"{q / KB:.1f}" for q in r))
t_mid = float(ex.transmission(0.0))
print(f"Transmission at 0 meV: {t_mid:.4f}")
print("Broad-level formulas at the example's bias (K):")
print(f"  probe {broad_probe(bias, w_prod) / KB:.1f}, "
      f"noise {broad_noise(bias, t_mid) / KB:.1f}, "
      f"20 meV mode {broad_vibration(bias, w_prod, mode_low) / KB:.1f}")
print("Small-bias coefficients, broad test level (formula / numerical):")
print(f"  its transmission: {t_wide:.4f}, its wL*wR: 0.24")
for name, c, r in zip(("probe", "noise", "slow vibration"), coefficients, rise):
    print(f"  {name}: {c:.5f} / {r:.5f}")
print(f"Test probe electrode: residual/cold charge current {i_float / i_cold:.1e}")
print(f"Test probe electrode: residual/cold energy current {j_float / j_cold:.1e}")

# ---------------- size of neglected effects ----------------
lam, damping_phonon, coulomb = 5.0, 0.05, 50.0
damping_el = lam ** 2 * (ex.charge_noise(mode_low) - ex.charge_noise(-mode_low))
n_bath = 1 / np.expm1(mode_low / kT)
n_mix = ((damping_el * n_vib + damping_phonon * n_bath)
         / (damping_el + damping_phonon))
t_mix = mode_low / np.log1p(1 / n_mix) / KB
print(f"Neglected, for coupling {lam:.0f} meV, phonon damping {damping_phonon} meV:")
print(f"  electronic damping of 20 meV mode, one spin only: {damping_el:.4f} meV")
print(f"  20 meV mode with phonon damping, electrons of one spin only: {t_mix:.1f} K")
print(f"  polaron shift in the narrow-level limit, not reached here: {lam ** 2 / mode_low:.2f} meV")
fill_change = np.sum(ex.spectral(GRID) * (ex.electrons(GRID) - eq.electrons(GRID)))
hartree = coulomb * fill_change * STEP / (2 * np.pi)
print(f"Coulomb energy {coulomb:.0f} meV: bias-induced level shift (first pass, not self-consistent) {hartree:.2f} meV")
print(f"  electron-electron broadening: {ee_broadening(ex, coulomb, level):.3f} meV")
for label, j in (("Level moved by 10 meV", Junction(level + 10, gL, gR, bias, kT)),
                 ("Half band 2000 meV", Junction(level, gL, gR, bias, kT, 2000.0))):
    r = [probe_reading(j)[0], noise_reading(j), vibration_reading(j, mode_low)]
    print(f"{label}: probe, noise, 20 meV mode "
          + ", ".join(f"{q / KB:.1f}" for q in r) + " K")
power = current * bias * 1e-3
kappa, radius = 100.0, 10e-9
heating = power / 2 / (2 * np.pi * kappa * radius)
print(f"Joule power: {power * 1e6:.3f} uW; electrode rise (diffusive estimate) {heating:.3f} K")
print(f"  (conductivity {kappa:.0f} W/(m K), radius {radius * 1e9:.0f} nm)")
print("PASS")
```

Printed output:

```
Electrode temperature: 100 K, kT = 8.617 meV
Level 20 meV, widths 60 and 40 meV, bias 100 mV
Weights wL, wR: 0.60, 0.40
f at -100 meV: 0.9988
f at -50 meV: 0.8000
f at 0 meV: 0.5994
f at 50 meV: 0.3000
f at 100 meV: 0.0018
Offset of the two asymptotes of ln[(1-f)/f]: 10.177
Current, both spins: 5.382 uA
dI/dV and I/V: 0.5205, 0.6947 (2e^2/h)
One-sided noise, both spins: 5.456e-25 A^2/Hz
Wide-band probe: 386.0 K = 33.27 meV, mu = 14.68 meV
Narrow-filter probe at 0 meV: 7997 K
Narrow-filter probe at 100 meV: 100.1 K
Noise reading with dI/dV: 245.0 K = 21.11 meV
Noise reading with I/V: 183.6 K
Vibration 20 meV: 467.3 K = 40.27 meV
Mean quanta in that mode: 1.555
Vibration 80 meV: 381.8 K
Bias (mV): probe, noise dI/dV, 20 meV mode, 80 meV mode (K)
  0: 100.0, 100.0, 100.0, 100.0
  10: 105.0, 102.0, 105.0, 102.8
  25: 128.4, 111.3, 129.0, 116.4
  50: 194.4, 138.4, 201.0, 162.4
  75: 282.0, 179.6, 307.0, 247.9
  100: 386.0, 245.0, 467.3, 381.8
Transmission at 0 meV: 0.8276
Broad-level formulas at the example's bias (K):
  probe 329.0, noise 182.8, 20 meV mode 338.9
Small-bias coefficients, broad test level (formula / numerical):
  its transmission: 0.6144, its wL*wR: 0.24
  probe: 0.03648 / 0.03645
  noise: 0.03213 / 0.03211
  slow vibration: 0.04000 / 0.03997
Test probe electrode: residual/cold charge current 9.3e-08
Test probe electrode: residual/cold energy current 1.2e-07
Neglected, for coupling 5 meV, phonon damping 0.05 meV:
  electronic damping of 20 meV mode, one spin only: 0.0481 meV
  20 meV mode with phonon damping, electrons of one spin only: 290.6 K
  polaron shift in the narrow-level limit, not reached here: 1.25 meV
Coulomb energy 50 meV: bias-induced level shift (first pass, not self-consistent) 4.63 meV
  electron-electron broadening: 5.114 meV
Level moved by 10 meV: probe, noise, 20 meV mode 368.6, 249.8, 382.6 K
Half band 2000 meV: probe, noise, 20 meV mode 384.8, 242.6, 462.2 K
Joule power: 0.538 uW; electrode rise (diffusive estimate) 0.043 K
  (conductivity 100 W/(m K), radius 10 nm)
PASS
```
